# How many thresholds fit between two nanosheets

Dear colleague,

The space between two stacked sheets limits the number of threshold voltages that you can set by the thickness of the work-function metal. Let $s$ be the sheet spacing, and let each facing surface carry an interlayer $t_i$, a high-k film $t_k$ and a dipole layer $t_d$ that stays in place. If an opening of at least $g>0$ must remain between the two metal films, the metal on each face can be at most

$$t_{\max}=\frac{s-g}{2}-t_i-t_k-t_d ,$$

and the number of distinguishable thresholds is at most

$$N=1+\left\lfloor\frac{t_{\max}-t_{\min}}{q}\right\rfloor\qquad (t_{\max}\ge t_{\min}).$$

Here $t_{\min}$ is the thinnest permitted metal, $q$ is the thickness step needed to tell two thresholds apart, and $\lfloor x\rfloor$ is the largest integer not above $x$. If $t_{\max}<t_{\min}$, no permitted metal fits and the count is zero. I derive both formulas below, find what the dipole layer costs, and then put in numbers.

## Premises and conventions

1. The facing sheet surfaces are flat and parallel. The spacing $s$ is the distance between the two semiconductor surfaces after the interlayer has formed. Any semiconductor consumed in forming the interlayer is therefore already included in $s$.
2. Every film is conformal and has the same thickness on both faces. All film thicknesses are quoted per face.
3. The dipole layer is a separate film of thickness $t_d$ on each face. It is present in every device, unless I say otherwise.
4. The devices differ in their final metal thickness $t$ alone. The metal composition, the dielectric films and the sheet geometry are common to all of them, so the threshold is a function $V(t)$.
5. Two thresholds count as distinguishable if they differ by at least $\Delta V>0$.
6. The function $V(t)$ is differentiable for $t\ge t_{\min}$, and its slope obeys $|V'(t)|\le S$ with a constant $S>0$.
7. The metal thickness can be set to any value from $t_{\min}$ upward that leaves the required opening.

If a stack has several gaps of different height, premise 2 puts the same films into each of them. The opening is then smallest in the lowest gap. A thickness that leaves the opening $g$ there leaves at least $g$ in all the others, so $s$ is to be read as the smallest spacing in the stack.

## Step 1: the room for metal

Go along a vertical line from the lower sheet to the upper one. The line crosses the interlayer, the high-k film, the dipole layer and the metal of the lower face. It then crosses the opening, and after that the four films of the upper face. With $w$ for the height of the opening, the lengths add up to

$$s=2\,(t_i+t_k+t_d+t)+w .$$

The order of the films on a face doesn't enter, because the sum alone matters. Solving for the opening gives

$$w(t)=s-2\,(t_i+t_k+t_d+t).$$

The requirement $w(t)\ge g$ becomes

$$2t\le s-g-2\,(t_i+t_k+t_d),$$

and division by 2 gives $t\le t_{\max}$ with the expression stated at the start. The dipole layer lowers $t_{\max}$ by its full thickness $t_d$, since it takes $2t_d$ from the gap and each face bears half of that loss.

## Step 2: from a voltage difference to a thickness step

Take two devices with metal thicknesses $t$ and $t'$, both at least $t_{\min}$. By the mean value theorem there is a thickness $\xi$ between them for which

$$|V(t)-V(t')|=|V'(\xi)|\,|t-t'|\le S\,|t-t'| .$$

If the two thresholds are distinguishable, the left side is at least $\Delta V$. Hence

$$|t-t'|\ge \frac{\Delta V}{S}\equiv q .$$

This is the resolvable step. It is a necessary condition: thicknesses closer than $q$ can't give distinguishable thresholds. It isn't a sufficient one, because the slope may lie below $S$ over the interval. Step 7 works out such a case.

## Step 3: counting the thicknesses

Suppose that $n$ devices have pairwise distinguishable thresholds. Number them by increasing metal thickness,

$$t_{\min}\le t_1<t_2<\dots<t_n\le t_{\max}.$$

By Step 2 each neighbouring pair is at least $q$ apart. The total span is the sum of the $n-1$ neighbouring differences, so

$$t_n-t_1=\sum_{j=1}^{n-1}(t_{j+1}-t_j)\ge (n-1)\,q .$$

The span also can't exceed the permitted window, $t_n-t_1\le t_{\max}-t_{\min}$. Together the two inequalities give

$$n-1\le\frac{t_{\max}-t_{\min}}{q}.$$

The left side is an integer, so it can't exceed the integer part of the right side. This gives $n\le N$, with $N$ as stated at the start.

The bound can't be lowered under these premises. To see this, choose the ladder

$$t_j=t_{\min}+(j-1)\,q,\qquad j=1,\dots,N .$$

Its last rung satisfies $t_N\le t_{\max}$ by the definition of $N$. If $V$ is linear with $|V'|=S$, two rungs $i<j$ differ in threshold by $(j-i)\,qS=(j-i)\,\Delta V\ge\Delta V$. All $N$ thresholds are then distinguishable.

## Step 4: films that must merely not touch

You may want to drop the finite opening and ask simply that the two metal films stay apart. The condition is then $w(t)>0$, or

$$t<t_c,\qquad t_c=\frac{s}{2}-t_i-t_k-t_d .$$

At $t=t_c$ the films meet at the mid-plane, so this thickness is itself excluded. Let $X=(t_c-t_{\min})/q$ and take $X>0$. The argument of Step 3 now ends in a strict inequality, $n-1<X$. The largest integer $n$ that satisfies it is

$$N_c=\lceil X\rceil ,$$

where $\lceil X\rceil$ is the smallest integer not below $X$. The ladder of Step 3 with $N_c$ rungs fits, because $\lceil X\rceil-1<X$.

For non-integer $X$ we have $\lceil X\rceil=1+\lfloor X\rfloor$, and the count has the same form as before. For integer $X$ the expression $1+\lfloor X\rfloor$ is too large by one: its last rung would sit at $t_c$, where the films touch.

## Step 5: what the dipole layer costs

Compare the stack with one that lacks the dipole layer and is otherwise the same, including $g$, $t_{\min}$ and $q$. Let $N_0$ be the count without the layer and $N_d$ the count with it. Write

$$x=\frac{t_{\max}-t_{\min}}{q}\ge 0,\qquad y=\frac{t_d}{q},$$

where $t_{\max}$ belongs to the stack with the layer. Then $N_d=1+\lfloor x\rfloor$ and $N_0=1+\lfloor x+y\rfloor$. Since $\lfloor y\rfloor\le y\le\lceil y\rceil$, and since an integer can be taken out of the floor function,

$$\lfloor x\rfloor+\lfloor y\rfloor\le\lfloor x+y\rfloor\le\lfloor x\rfloor+\lceil y\rceil .$$

Subtracting $\lfloor x\rfloor$ gives

$$\left\lfloor\frac{t_d}{q}\right\rfloor\le N_0-N_d\le\left\lceil\frac{t_d}{q}\right\rceil .$$

The loss is thus fixed to within one threshold by the ratio of the dipole thickness to the step.

Suppose now that the dipole adds a voltage $V_d$ that doesn't depend on $t$. Every threshold then moves by the same amount, and all differences between thresholds stay as they were. A dipole layer present in every device therefore shifts the set of thresholds without enlarging it.

The result changes if some devices carry the layer and others don't. Any set of distinguishable thresholds then splits into a part with the layer and a part without it. The first part has at most $N_d$ members and the second at most $N_0$, so the total is at most $N_0+N_d$. This total is an upper bound. Reaching it also requires that thresholds from different parts lie at least $\Delta V$ apart.

## Step 6: the spacing needed for a wanted count

You can also fix the number of thresholds $n$ and ask for the spacing. The ladder with $n$ rungs needs $t_{\min}+(n-1)q\le t_{\max}$. Inserting $t_{\max}$ and solving for $s$ gives

$$s\ge s_n=g+2\left[t_i+t_k+t_d+t_{\min}+(n-1)\,q\right].$$

Each further threshold raises the required spacing by $2q$, and the dipole layer raises it by $2t_d$.

## Step 7: a response that saturates

The bound $N$ uses the largest slope over the whole window. To see what a falling slope does, take the model

$$|V'(t)|=S\,e^{-(t-t_{\min})/\lambda},$$

with a decay length $\lambda>0$ and a slope of fixed sign. It obeys premise 6, with the largest slope at $t_{\min}$. Integration from $t_{\min}$ to $t_{\max}$ gives the range of thresholds within reach,

$$W=\int_{t_{\min}}^{t_{\max}}S\,e^{-(t-t_{\min})/\lambda}\,dt=S\lambda\left[1-e^{-(t_{\max}-t_{\min})/\lambda}\right].$$

Since $V$ is monotonic, the thresholds lie in a voltage interval of length $W$, at least $\Delta V$ apart. The packing argument of Step 3, applied to voltages in place of thicknesses, gives

$$N_{\rm sat}=1+\left\lfloor\frac{W}{\Delta V}\right\rfloor .$$

This number is reached, because $V$ is continuous and takes every value in the interval. The thicknesses follow by setting the threshold change from $t_{\min}$ equal to $(j-1)\Delta V$:

$$t_j=t_{\min}-\lambda\ln\!\left[1-\frac{(j-1)\,\Delta V}{S\lambda}\right],\qquad j=1,\dots,N_{\rm sat}.$$

The logarithm exists for each of these $j$, because $(j-1)\Delta V\le W<S\lambda$. The inequality $1-e^{-z}\le z$ gives $W\le S\,(t_{\max}-t_{\min})$, hence $W/\Delta V\le(t_{\max}-t_{\min})/q$ and $N_{\rm sat}\le N$. This agrees with the general bound.

## Numerical illustration: a dipole layer left in place

Take a model stack with a spacing of 10 nm. Each face carries an interlayer of 0.7 nm, a high-k film of 1.6 nm and an added dipole layer of 0.5 nm that is left in place. The thinnest permitted metal is 1 nm, and an opening of 0.4 nm must remain. Thresholds are to differ by at least 35 mV. For the largest slope I use an assumed value of 100 mV/nm, so the counts below belong to this model.

The resolvable step is $q=\Delta V/S=$ 0.35 nm. The largest metal thickness per face is $t_{\max}=$ 2 nm, which leaves a window of 1 nm above the thinnest metal. The window holds 2.86 steps, so the bound is $N_d=$ 3 thresholds.

The ladder of Step 3 shows the same limit directly:

| Rung $j$ | Metal per face (nm) | Remaining opening (nm) |
|---|---|---|
| 1 | 1 | 2.4 |
| 2 | 1.35 | 1.7 |
| 3 | 1.70 | 1.0 |
| 4 | 2.05 | 0.30 |

The first three rungs leave the required opening, and the fourth doesn't. To admit one more threshold, the spacing would have to be at least 10.1 nm.

Without the dipole layer, the largest metal thickness would be 2.50 nm and the bound $N_0=$ 5. The layer thus costs 2 thresholds. This lies within the limits of Step 5, since $t_d/q=$ 1.43. If the layer were present in some devices and absent in others, the upper bound would be $N_0+N_d=$ 8.

If the metal films had merely to stay apart, the contact thickness would be $t_c=$ 2.20 nm and the count with the dipole layer $N_c=$ 4.

Finally, let the slope fall off with an assumed decay length of 1 nm. The range of thresholds within reach is then $W=$ 63.2 mV, and the count drops to $N_{\rm sat}=$ 2, at metal thicknesses of 1 nm and 1.43 nm per face.